# Field-line ionization integrals and breakdown of a cylindrical junction: test program

```python
"""
Result under test: if the ionization coefficients depend only on the local field,
rise with it and are the same in all directions, a cylindrical p+n junction whose
peak field equals the planar critical field has NOT yet broken down; its true
breakdown voltage is higher. In 4H-SiC the coefficients depend on direction, and
where avalanche is easier sideways the rule can overestimate the breakdown voltage.

Symbols (internal units: micrometre, volt, V/um; 100 V/um = 1 MV/cm)
  K       slope of the planar field, 4 pi N / eps in atomic units
  r_j     radius of the junction,   r_d  outer radius of the depleted region
  l       arc length along a field line, from the junction into the n side
  A       ionization integral; breakdown is A = 1
  dim     1 planar, 2 cylindrical, 3 spherical junction
  u       n-bulk potential minus local potential; u = V on the p+ region
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid, quad
from scipy.interpolate import RegularGridInterpolator
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# ---------- rough parameters in the regime of a 4H-SiC power diode ----------
doping_cm3, eps_r, r_j = 1e16, 9.7, 1.0
a_n, b_n = 400.0, 1800.0      # electrons: alpha = a exp(-b/E), 1/um and V/um
a_p, b_p = 500.0, 1300.0      # holes
gap_eV, tunnel_mass, acceptor_cm3 = 3.3, 0.3, 1e19
lateral_b_scale, hot_a_scale = 0.8, 0.9

hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr_um = sc.physical_constants["Bohr radius"][0] * 1e6
K = 4*np.pi*(doping_cm3*1e-12*bohr_um**3)/eps_r * hartree/bohr_um**2
K_SI = sc.e*doping_cm3*1e6/(eps_r*sc.epsilon_0)*1e-12
assert abs(K/K_SI - 1) < 1e-6


def alphas(E, b_scale=1.0, a_scale=1.0):
    E = np.maximum(E, 1.0)
    return (a_scale*a_n*np.exp(-b_scale*b_n/E),
            a_scale*a_p*np.exp(-b_scale*b_p/E))


def ionization_integral(l, E, **scales):
    """A for one line, or for many lines stored as columns of E."""
    an, ap = alphas(E, **scales)
    C = cumulative_trapezoid(an - ap, l, axis=0, initial=0)
    return trapezoid(ap*np.exp(C[-1] - C), l, axis=0)


def outer_radius(peak, rj, dim):
    return (rj**dim + dim*rj**(dim - 1)*peak/K)**(1/dim)


def radial_line(peak, rj, dim):
    rd = outer_radius(peak, rj, dim)
    l = (rd - rj)*np.linspace(0, 1, 3001)**2
    r = rj + l
    return l, K/dim*(rd**dim - r**dim)/r**(dim - 1)


def radial_voltage(peak, rj, dim):
    l, E = radial_line(peak, rj, dim)
    return trapezoid(E, l)


def breakdown_peak(rj, dim, **scales):
    return brentq(lambda p: ionization_integral(
        *radial_line(p, rj, dim), **scales) - 1, 60, 900)


# ---------- planar reference and concentric cylinder ----------
E_c = breakdown_peak(r_j, 1)
V_planar = radial_voltage(E_c, r_j, 1)
W_planar = E_c/K
assert abs(V_planar/(E_c**2/(2*K)) - 1) < 1e-5

E_cyl = breakdown_peak(r_j, 2)
V_cyl = radial_voltage(E_cyl, r_j, 2)
V_rule = radial_voltage(E_c, r_j, 2)
rd_cyl, rd_rule = outer_radius(E_cyl, r_j, 2), outer_radius(E_c, r_j, 2)
closed_form = K/2*(rd_cyl**2*np.log(rd_cyl/r_j) - (rd_cyl**2 - r_j**2)/2)
assert abs(V_cyl/closed_form - 1) < 1e-5
l_rule, E_rule = radial_line(E_c, r_j, 2)
A_rule = ionization_integral(l_rule, E_rule)
assert A_rule < 1 and V_rule < V_cyl < V_planar

# electron-started and hole-started conditions share their sign
an, ap = alphas(E_rule)
C = cumulative_trapezoid(an - ap, l_rule, initial=0)
B_rule = trapezoid(an*np.exp(-C), l_rule)
assert abs((1 - B_rule) - np.exp(-C[-1])*(1 - A_rule)) < 1e-3


def pair_gain(peak):
    """Spectral radius of the kernel that maps one generation of pairs to the next."""
    rd = outer_radius(peak, r_j, 2)
    edges = r_j + (rd - r_j)*np.linspace(0, 1, 401)**2
    r, w = (edges[1:] + edges[:-1])/2, np.diff(edges)
    an, ap = alphas(K/2*(rd**2 - r**2)/r)
    i = np.arange(r.size)
    from_inside = (i[None, :] < i[:, None]) + 0.5*np.eye(r.size)
    kernel = (an[:, None]*from_inside + ap[:, None]*(1 - from_inside))*w
    return np.abs(np.linalg.eigvals(kernel)).max()


gain_true, gain_rule = pair_gain(E_cyl), pair_gain(E_c)
assert abs(gain_true - 1) < 3e-3 and gain_rule < 0.99

table = []
for radius in (0.5, 1.0, 2.0, 5.0, 20.0, 500.0):
    rule = radial_voltage(E_c, radius, 2)
    peak = breakdown_peak(radius, 2)
    true = radial_voltage(peak, radius, 2)
    assert rule < true < V_planar and peak > E_c
    table.append((radius, rule, true, peak))
ratios = [row[1]/row[2] for row in table]
assert np.all(np.diff(ratios) > 0) and ratios[-1] > 0.97


# ---------- field-line tracer ----------
def trace(field, start, arc):
    """Fourth-order Runge-Kutta in arc length; start has shape (2, lines)."""
    def tangent(p):
        f = field(p)
        return f/np.maximum(np.hypot(*f), 1e-9)
    p, path, size = start.copy(), [], []
    for k in range(arc.size):
        path.append(p)
        size.append(np.hypot(*field(p)))
        if k + 1 < arc.size:
            h = arc[k + 1] - arc[k]
            k1 = tangent(p)
            k2 = tangent(p + h/2*k1)
            k3 = tangent(p + h/2*k2)
            k4 = tangent(p + h*k3)
            p = p + h/6*(k1 + 2*k2 + 2*k3 + k4)
    return np.array(path), np.array(size)


def two_line_charges(p):
    x, y = p
    d1, d2 = (x - 1)**2 + y**2, (x + 1)**2 + y**2
    return np.array([(x - 1)/d1 - (x + 1)/d2, y/d1 - y/d2])


launch = np.linspace(0.6, 2.4, 7)
circles, _ = trace(two_line_charges, np.array(
    [1 + 0.3*np.cos(launch), 0.3*np.sin(launch)]), np.linspace(0, 1.5, 151))
cx, cy = circles[:, 0], circles[:, 1]
flux_label = np.arctan2(cy, cx - 1) - np.arctan2(cy, cx + 1)
tracer_error = np.ptp(flux_label, axis=0).max()
assert tracer_error < 1e-5


# ---------- depletion solver for a quarter cylinder, with or without a flat part ----------
class Edge:
    def __init__(self, flat_length):
        s_edges = np.linspace(0, np.pi/2*r_j, 19)
        if flat_length:
            flat = -flat_length*np.expm1(3*np.linspace(1, 0, 37))/np.expm1(3)
            s_edges = np.concatenate([flat[:-1], s_edges])
        n_edges = 1.1*W_planar*np.expm1(3*np.linspace(0, 1, 91))/np.expm1(3)
        self.s_edges, self.n_edges = s_edges, n_edges
        self.s = (s_edges[1:] + s_edges[:-1])/2
        self.n = (n_edges[1:] + n_edges[:-1])/2
        ds, dn = np.diff(s_edges), np.diff(n_edges)
        stretch = lambda n: np.where(self.s[:, None] > 0, 1 + n[None, :]/r_j, 1.0)
        half = 0.5*ds[:, None]*stretch(self.n)
        self.gap_s = half[1:] + half[:-1]
        g_n = ds[:, None]*stretch(n_edges[1:-1])/np.diff(self.n)
        g_s = dn[None, :]/self.gap_s
        self.shape = (ds.size, dn.size)
        idx = np.arange(ds.size*dn.size).reshape(self.shape)
        first = np.concatenate([idx[:, :-1].ravel(), idx[:-1].ravel()])
        second = np.concatenate([idx[:, 1:].ravel(), idx[1:].ravel()])
        g = np.concatenate([g_n.ravel(), g_s.ravel()])
        contact = np.zeros(self.shape)
        contact[:, 0] = ds/self.n[0]
        self.contact = contact.ravel()
        rows = np.concatenate([first, second, first, second, idx.ravel()])
        cols = np.concatenate([second, first, first, second, idx.ravel()])
        vals = np.concatenate([-g, -g, g, g, self.contact])
        self.matrix = coo_matrix((vals, (rows, cols)), shape=(idx.size,)*2).tocsr()
        self.charge = (K*2*half*dn[None, :]).ravel()

    def solve(self, V):
        rhs = V*self.contact - self.charge
        depleted = np.broadcast_to(self.n < np.sqrt(2*V/K), self.shape).ravel()
        for _ in range(300):
            act = np.flatnonzero(depleted)
            u = np.zeros(rhs.size)
            u[act] = spsolve(self.matrix[act][:, act].tocsc(), rhs[act])
            new = np.where(depleted, u > 0, self.matrix @ u - rhs < 0)
            if np.array_equal(new, depleted):
                break
            depleted = new
        else:
            raise RuntimeError("depletion boundary not converged")
        U = u.reshape(self.shape)
        self.E_n = np.concatenate([(V - U[:, :1])/self.n[0],
                                   -np.diff(U, axis=1)/np.diff(self.n)], axis=1)
        E_s = np.zeros((self.shape[0] + 1, self.shape[1]))
        E_s[1:-1] = -np.diff(U, axis=0)/self.gap_s
        options = dict(bounds_error=False, fill_value=None)
        self.get_n = RegularGridInterpolator((self.s, self.n_edges[:-1]), self.E_n, **options)
        self.get_s = RegularGridInterpolator((self.s_edges, self.n), E_s, **options)

    def field(self, p):
        """Vector along the outward line direction, with the size of the field."""
        x, y = p
        curved = x > 0
        th = np.where(curved, np.arctan2(x, y), 0.0)
        q = np.column_stack([np.where(curved, r_j*th, x),
                             np.where(curved, np.hypot(x, y), y) - r_j])
        en, es = self.get_n(q), self.get_s(q)
        return np.array([en*np.sin(th) + es*np.cos(th), en*np.cos(th) - es*np.sin(th)])


angles = np.linspace(0, np.pi/2, 31)          # 0 = downwards, 90 degrees = surface
starts = r_j*np.array([np.sin(angles), np.cos(angles)])
arc = 8*np.linspace(0, 1, 161)**2

quarter = Edge(None)
quarter.solve(V_cyl)
_, E_quarter = trace(quarter.field, starts, arc)
A_quarter = ionization_integral(arc, E_quarter)
grid_error = E_quarter[0].max()/E_cyl - 1
assert abs(grid_error) < 0.01
assert np.ptp(A_quarter) < 1e-3 and abs(A_quarter.mean() - 1) < 0.05

edge = Edge(20.0)


def edge_peak(V):
    edge.solve(V)
    return np.hypot(*edge.field(starts)).max()


def edge_lines(V):
    edge.solve(V)
    path, E = trace(edge.field, starts, arc)
    return path, E, ionization_integral(arc, E)


V_edge_rule = brentq(lambda V: edge_peak(V) - E_c, 0.7*V_rule, 0.7*V_planar, xtol=0.3)
A_edge_rule = edge_lines(V_edge_rule)[2].max()
assert A_edge_rule < 1
V_edge = brentq(lambda V: edge_lines(V)[2].max() - 1, V_edge_rule, 0.7*V_planar, xtol=0.3)
path, E_lines, A_lines = edge_lines(V_edge)
assert V_edge_rule < V_edge < V_planar
assert abs(edge.E_n[0, 0]/np.sqrt(2*K*V_edge) - 1) < 0.01
hot = A_lines.argmax()
assert np.all(E_lines[:, hot] <= E_lines[0, hot] - K*arc + 0.5)
k3 = np.searchsorted(arc, 3.0)
dx, dy = (path[k3] - path[k3 - 1])[:, 15]
turning = np.degrees(np.arctan2(dx, dy) - angles[15])

# ---------- sizes of neglected effects ----------
E_sph = breakdown_peak(r_j, 3)
V_sph, V_sph_rule = radial_voltage(E_sph, r_j, 3), radial_voltage(E_c, r_j, 3)
assert V_sph_rule < V_sph
V_lateral = radial_voltage(breakdown_peak(r_j, 2, b_scale=lateral_b_scale), r_j, 2)
b_limit = brentq(lambda f: ionization_integral(l_rule, E_rule, b_scale=f) - 1, 0.4, 1.0)
V_hot = radial_voltage(breakdown_peak(r_j, 2, a_scale=hot_a_scale), r_j, 2)
dead_path = 1.5*gap_eV/E_cyl
free_path = 1/alphas(E_cyl)[1]
gap_au, F_au = gap_eV/hartree, E_cyl*bohr_um/hartree
wkb = quad(lambda x: 2*np.sqrt(2*tunnel_mass*max(gap_au - F_au*x, 0)), 0, gap_au/F_au)[0]
V_pside = E_cyl**2/(2*K*acceptor_cm3/doping_cm3)

print(f"doping {doping_cm3:.1e} cm^-3, relative permittivity {eps_r}, junction radius {r_j} um")
print(f"electrons: a = {a_n/100:.1f}e6 /cm, b = {b_n/100:.1f} MV/cm")
print(f"holes:     a = {a_p/100:.1f}e6 /cm, b = {b_p/100:.1f} MV/cm")
print(f"planar field slope {K/100:.4f} MV/cm per um")
print(f"planar critical field {E_c/100:.3f} MV/cm")
print(f"planar depletion width {W_planar:.2f} um, breakdown {V_planar:.0f} V")
print(f"cylinder, peak at planar critical field: {V_rule:.1f} V, r_d {rd_rule:.2f} um")
print(f"  ionization integral there A = {A_rule:.3f}, B = {B_rule:.3f}, pair gain {gain_rule:.3f}")
print(f"cylinder, true breakdown: {V_cyl:.1f} V, r_d {rd_cyl:.2f} um")
print(f"  peak field there {E_cyl/100:.3f} MV/cm, pair gain {gain_true:.4f}")
print(f"rule is low by {100*(1 - V_rule/V_cyl):.1f} % of the true value")
print("radius um | rule V | true V | true peak MV/cm | rule/true")
for (radius, rule, true, peak), ratio in zip(table, ratios):
    print(f"  {radius:6.1f} | {rule:7.1f} | {true:7.1f} | {peak/100:.3f} | {ratio:.3f}")
print(f"tracer error on circular test lines {tracer_error:.1e} rad")
print(f"grid peak field minus formula, concentric case {100*grid_error:.2f} %")
print(f"flat + quarter cylinder, rule: {V_edge_rule:.0f} V, largest A {A_edge_rule:.3f}")
print(f"flat + quarter cylinder, true: {V_edge:.0f} V")
print(f"  peak field {E_lines[0].max()/100:.2f} MV/cm, rule low by {100*(1-V_edge_rule/V_edge):.0f} %")
print(f"  hottest line starts at {np.degrees(angles[hot]):.0f} deg (90 = surface)")
for j in (0, 10, 20, 30):
    print(f"  line from {np.degrees(angles[j]):.0f} deg: start field "
          f"{E_lines[0, j]/100:.2f} MV/cm, A = {A_lines[j]:.3f}")
print(f"  line from 45 deg has turned by {turning:.1f} deg after 3 um (+ = to surface)")
print(f"spherical corner: rule {V_sph_rule:.0f} V, true {V_sph:.0f} V")
print(f"lateral b scaled by {lateral_b_scale}: true cylinder breakdown {V_lateral:.0f} V")
print(f"at this junction radius the rule stops being safe when b is scaled below {b_limit:.3f}")
print(f"hot device, a scaled by {hot_a_scale}: {V_hot:.0f} V")
print(f"dead path {1000*dead_path:.0f} nm (threshold {1.5*gap_eV:.2f} eV); "
      f"hole ionization path {1000*free_path:.0f} nm")
print(f"tunnelling exponent {wkb:.0f} (gap {gap_eV} eV, mass {tunnel_mass} m_e)")
print(f"p+ side ({acceptor_cm3:.0e} cm^-3) takes {V_pside:.1f} V; built-in below {gap_eV} V")
print("checks complete")
```

Running it gives:

```
doping 1.0e+16 cm^-3, relative permittivity 9.7, junction radius 1.0 um
electrons: a = 4.0e6 /cm, b = 18.0 MV/cm
holes:     a = 5.0e6 /cm, b = 13.0 MV/cm
planar field slope 0.1865 MV/cm per um
planar critical field 2.316 MV/cm
planar depletion width 12.42 um, breakdown 1438 V
cylinder, peak at planar critical field: 275.9 V, r_d 5.08 um
  ionization integral there A = 0.253, B = 0.022, pair gain 0.091
cylinder, true breakdown: 460.4 V, r_d 6.11 um
  peak field there 3.387 MV/cm, pair gain 1.0000
rule is low by 40.1 % of the true value
radius um | rule V | true V | true peak MV/cm | rule/true
     0.5 |   173.9 |   334.4 | 3.846 | 0.520
     1.0 |   275.9 |   460.4 | 3.387 | 0.599
     2.0 |   418.2 |   615.5 | 3.039 | 0.679
     5.0 |   663.4 |   848.7 | 2.716 | 0.782
    20.0 |  1059.1 |  1170.4 | 2.451 | 0.905
   500.0 |  1414.5 |  1422.2 | 2.322 | 0.995
tracer error on circular test lines 2.1e-09 rad
grid peak field minus formula, concentric case -0.02 %
flat + quarter cylinder, rule: 287 V, largest A 0.256
flat + quarter cylinder, true: 487 V
  peak field 3.37 MV/cm, rule low by 41 %
  hottest line starts at 90 deg (90 = surface)
  line from 0 deg: start field 2.35 MV/cm, A = 0.482
  line from 30 deg: start field 3.07 MV/cm, A = 0.863
  line from 60 deg: start field 3.31 MV/cm, A = 0.976
  line from 90 deg: start field 3.37 MV/cm, A = 1.000
  line from 45 deg has turned by 9.4 deg after 3 um (+ = to surface)
spherical corner: rule 135 V, true 252 V
lateral b scaled by 0.8: true cylinder breakdown 343 V
at this junction radius the rule stops being safe when b is scaled below 0.679
hot device, a scaled by 0.9: 473 V
dead path 15 nm (threshold 4.95 eV); hole ionization path 93 nm
tunnelling exponent 66 (gap 3.3 eV, mass 0.3 m_e)
p+ side (1e+19 cm^-3) takes 3.1 V; built-in below 3.3 V
checks complete
```
